# Tetrahedral order parameter of four octahedral neighbours with one opposite pair

**Question**

I am classifying local environments in a simulated phase-change alloy with the Errington-Debenedetti tetrahedral order parameter. Many atoms have four neighbours at roughly octahedral angles, so I want the ideal reference value for that environment.

I took the four neighbours in one plane of an octahedron, $\pm x$ and $\pm y$, and found $q=1/2$. Then I noticed that my atoms usually have just one pair of neighbours on opposite sides, with the other two at right angles to that pair and to each other. What is $q$ for this arrangement? Does finding that value prove that an atom is octahedral? And how far should I expect it to move when the atom is off-centre and vibrating?

**Answer**

Your value is correct for the square, but the square is a different selection of octahedral vertices. The number of opposite pairs has to be specified.

**Definition and scale**

Let $\mathbf n_1,\ldots,\mathbf n_4$ be unit vectors from the central atom to its four chosen neighbours, and let $c_{ik}=\mathbf n_i\cdot\mathbf n_k$ be the cosine of the angle between two bonds. The parameter is

$$
q=1-\frac38\sum_{i<k}\left(\frac13+c_{ik}\right)^2 .
$$

The sum has six terms, one for each pair of neighbours. Bond lengths do not appear, although they matter earlier, when you decide which four atoms count as neighbours.

In a regular tetrahedron every cosine is $-1/3$. Every term vanishes and $q=1$. Since the terms are squares, no arrangement gives a larger value.

The factor $3/8$ sets the zero. For independent, isotropically distributed directions, $\langle c\rangle=0$ by symmetry. Also $\langle c^2\rangle=1/3$, because the squares of the three components of a unit vector add to one and have equal averages. Hence

$$
\left\langle\left(\frac13+c\right)^2\right\rangle
=\frac19+\frac23\langle c\rangle+\langle c^2\rangle
=\frac19+\frac13=\frac49 ,
$$

and $\langle q\rangle=1-\frac38\cdot6\cdot\frac49=0$. This is an average: a single random arrangement can have positive or negative $q$.

**The two ways to choose four vertices**

An octahedron has six vertices, lying in opposite pairs on three axes. Choosing four means omitting two, which can be done in 15 ways.

- If the omitted vertices are opposite each other, the remaining four form a square with two opposite pairs. There are 3 such choices, one per axis.
- If they lie on different axes, one axis remains complete and the other two keep one vertex each. There is one opposite pair, and there are $15-3=12$ such choices.

Four vertices cannot avoid opposite pairs altogether, since three axes could then supply at most three vertices.

Let $p$ be the number of opposite pairs. Each has $c=-1$ and contributes $(1/3-1)^2=4/9$. Each of the other $6-p$ pairs is at a right angle, with $c=0$, and contributes $1/9$. Therefore

$$
q=1-\frac38\left[\frac{4p}{9}+\frac{6-p}{9}\right]
=1-\frac38\left[\frac23+\frac p3\right]
=\frac34-\frac p8 .
$$

For your arrangement $p=1$. The six terms add to $4/9+5/9=1$, so

$$
\boxed{q=1-\frac38=\frac58=0.625.}
$$

For the square $p=2$, the sum is $4/3$, and $q=1/2$, as you found.

**What lowers $q$ in each case**

A second calculation shows how the two arrangements differ from a tetrahedron. Define

$$
\mathbf S=\sum_i\mathbf n_i,\qquad
Q=\sum_i\mathbf n_i\mathbf n_i^{\mathsf T}.
$$

The vector $\mathbf S$ measures whether the bonds lie mostly on one side. The matrix $Q$ measures how they are shared among the axes. In $|\mathbf S|^2=\sum_{i,k}c_{ik}$, the four terms with $i=k$ give 4 and every other pair occurs twice. The same counting applies to $\mathrm{Tr}\,Q^2=\sum_{i,k}c_{ik}^2$. Thus

$$
\sum_{i<k}c_{ik}=\frac{|\mathbf S|^2-4}{2},\qquad
\sum_{i<k}c_{ik}^2=\frac{\mathrm{Tr}\,Q^2-4}{2}.
$$

Expanding the square in the definition gives

$$
\begin{aligned}
\sum_{i<k}\left(\frac13+c_{ik}\right)^2
&=\frac69+\frac23\,\frac{|\mathbf S|^2-4}{2}
+\frac{\mathrm{Tr}\,Q^2-4}{2}\\
&=\frac{|\mathbf S|^2}{3}+\frac{\mathrm{Tr}\,Q^2}{2}-\frac83 ,
\end{aligned}
$$

and hence

$$
q=2-\frac{|\mathbf S|^2}{8}-\frac{3}{16}\mathrm{Tr}\,Q^2 .
$$

Take the neighbours along $+x,-x,+y,+z$. Then $\mathbf S=(0,1,1)$ and $Q=\mathrm{diag}(2,1,1)$, so $|\mathbf S|^2=2$ and $\mathrm{Tr}\,Q^2=6$. The result is $2-1/4-9/8=5/8$ again.

A regular tetrahedron has $\mathbf S=0$ and $Q=\frac43 I$, so $\mathrm{Tr}\,Q^2=16/3$. Relative to it, your arrangement loses $1/4$ through one-sidedness and $\frac{3}{16}(6-\frac{16}{3})=1/8$ through unequal use of the axes. The square has $\mathbf S=0$ and $Q=\mathrm{diag}(2,2,0)$. It loses nothing through one-sidedness, but $\frac{3}{16}(8-\frac{16}{3})=1/2$ through being planar.

**Does $q=5/8$ prove octahedral geometry?**

No. Six angles have been compressed into one number. For a counterexample, flatten a tetrahedron by taking

$$
(\pm\sin\theta,0,\cos\theta),\qquad
(0,\pm\sin\theta,-\cos\theta).
$$

Write $u=\cos^2\theta$. The two bonds in the upper pair have cosine $\cos^2\theta-\sin^2\theta=2u-1$, and so do the two in the lower pair. The four cosines between an upper and a lower bond are $-u$. Therefore

$$
\begin{aligned}
q&=1-\frac38\left[2\left(2u-\frac23\right)^2
+4\left(\frac13-u\right)^2\right]\\
&=1-\frac38\left[8\left(u-\frac13\right)^2
+4\left(u-\frac13\right)^2\right]
=1-\frac92\left(u-\frac13\right)^2 .
\end{aligned}
$$

At $u=1/3$ this is the tetrahedron, and at $u=0$ it is the square. Setting $q=5/8$ gives $(u-1/3)^2=1/12$. The root between those two shapes is $u=1/3-1/\sqrt{12}=0.0447$. This arrangement has two angles of $155.6^\circ$ and four of $92.6^\circ$, whereas yours has one of $180^\circ$ and five of $90^\circ$. The order parameter is the same, so you should inspect the angles as well.

**Why an off-centre atom selects one opposite pair**

Suppose the six neighbours form a rigid octahedral cage, each at distance $R$ from its centre, and the central atom moves by $\mathbf d=(d_x,d_y,d_z)$. Its squared distances to the two vertices on axis $i$ are

$$
|\pm R\,\mathbf e_i-\mathbf d|^2=R^2+|\mathbf d|^2\mp2Rd_i .
$$

Let the three $|d_i|$ be nonzero and distinct. On each axis, the vertex towards which the atom moves becomes closer than $\sqrt{R^2+|\mathbf d|^2}$, and the other becomes farther. The first three neighbours are therefore the three short bonds, one per axis. The fourth is the shortest of the long bonds, which lies on the axis with the smallest $|d_i|$. It completes one opposite pair of cage vertices.

If the three components are equal, the long bonds tie for fourth place. Any of them completes one pair, and the threefold symmetry about the shift direction gives the same $q$ for each choice.

This explains the selection within the rigid-cage model. The shift also bends the bonds away from the ideal angles, so $q$ generally differs from $5/8$.

**First-order response to displacements**

Keep the labels $+x,-x,+y,+z$ fixed. If bond $i$ changes by a small vector $\boldsymbol\delta_i$, only the part perpendicular to the bond turns it:

$$
\delta\mathbf n_i=\frac{\boldsymbol\delta_i-\mathbf n_i(\mathbf n_i\cdot\boldsymbol\delta_i)}{R}.
$$

Inserting this into $\delta c_{ik}=\delta\mathbf n_i\cdot\mathbf n_k+\mathbf n_i\cdot\delta\mathbf n_k$ gives

$$
\delta c_{ik}=\frac{\boldsymbol\delta_i\cdot(\mathbf n_k-c_{ik}\mathbf n_i)
+\boldsymbol\delta_k\cdot(\mathbf n_i-c_{ik}\mathbf n_k)}{R}.
$$

For the opposite pair, $\mathbf n_k=-\mathbf n_i$ and $c_{ik}=-1$, so both brackets vanish. A straight angle has no first-order change of cosine. For a right angle, the change is $(\boldsymbol\delta_i\cdot\mathbf n_k+\boldsymbol\delta_k\cdot\mathbf n_i)/R$.

Call the bond changes $\mathbf a,\mathbf b,\mathbf c,\mathbf e$ for $+x,-x,+y,+z$. Adding the five right-angle contributions gives

$$
\begin{aligned}
R\sum\delta c={}&(a_y+c_x)+(b_y-c_x)+(a_z+e_x)\\
&+(b_z-e_x)+(c_z+e_y)\\
={}&a_y+b_y+a_z+b_z+c_z+e_y .
\end{aligned}
$$

Each right-angle term in the definition changes by $2(1/3)\delta c$, so $\delta q=-\frac38\cdot\frac23\sum\delta c=-\frac14\sum\delta c$.

Moving the central atom by $\mathbf d$ changes every bond vector by $-\mathbf d$. The sum above is then $-3(d_y+d_z)$, and

$$
\delta q=\frac{3(d_y+d_z)}{4R},
\qquad
\delta q=\frac{3d}{2R}\quad\text{for }\mathbf d=(d,d,d).
$$

The response is linear, so $5/8$ is not a stationary value of $q$.

**Size of the off-centring effect**

For a germanium-telluride-type alloy, take rough typical values $R=0.30$ nm and $d=0.016$ nm per component. The short and long bonds are

$$
\begin{aligned}
r_s&=\sqrt{(R-d)^2+2d^2}=0.285\ \text{nm},\\
r_l&=\sqrt{(R+d)^2+2d^2}=0.317\ \text{nm}.
\end{aligned}
$$

The selected bonds are three short ones and one long one. From their vectors, such as $(R-d,-d,-d)$ and $(-R-d,-d,-d)$, the cosines are

$$
\begin{aligned}
c_{ss}&=\frac{-2d(R-d)+d^2}{r_s^2}&&\text{(three short-short pairs)},\\
c_{\rm opp}&=\frac{-(R^2-d^2)+2d^2}{r_sr_l}&&\text{(the nearly opposite pair)},\\
c_{sl}&=\frac{3d^2}{r_sr_l}&&\text{(two other pairs)}.
\end{aligned}
$$

The short-short angle is about $96^\circ$ in this rigid cubic cage. In crystalline GeTe the cage is also sheared, so at similar bond lengths the angle is nearer $94^\circ$ and $q$ is lower by up to about $0.01$ than the value found next. Substitution into

$$
q=1-\frac38\left[3\left(\frac13+c_{ss}\right)^2
+\left(\frac13+c_{\rm opp}\right)^2
+2\left(\frac13+c_{sl}\right)^2\right]
$$

gives $q=0.695$, an increase of $0.070$ over $5/8$. The linear estimate is $0.625+3(0.016)/(2\times0.30)=0.705$. It has the right sign and overestimates the increase by about $0.010$.

**Thermal spread**

Now return to the ideal, centred geometry. Let all five atoms vibrate independently with Gaussian displacements of standard deviation $\sigma$ per Cartesian component, again keeping the neighbour labels fixed. Each bond change is the neighbour's displacement minus that of the central atom, $\mathbf w_0$. In $R\sum\delta c$ the neighbours supply six independent components, while the centre supplies $-3(w_{0y}+w_{0z})$. The variance is $(6+9+9)\sigma^2=24\sigma^2$. With the factor $1/4$ in $\delta q$, the standard deviation is

$$
\Delta q=\frac{\sqrt{24}}{4}\frac{\sigma}{R}
=\sqrt{\frac32}\,\frac{\sigma}{R}
$$

to leading order. The central atom supplies $18/24$, or three quarters, of the variance: its displacement along $y$ or $z$ turns three bonds at once, and their contributions add before squaring.

The first-order change averages to zero, so the mean shift starts at second order. For independent Gaussian components it is $\frac{\sigma^2}{2}\nabla^2q$, where the Laplacian runs over all 15 coordinates. Consider one pair term $f=(1/3+c)^2$. Differentiating $c=\mathbf r_i\cdot\mathbf r_k/(r_ir_k)$ gives

$$
|\nabla_i c|^2=\frac{1-c^2}{R^2},\qquad
\nabla_i^2c=-\frac{2c}{R^2},\qquad
\nabla_i\cdot\nabla_k c=\frac{1+c^2}{R^2},
$$

and $\nabla_i c\cdot\nabla_k c=(c^3-c)/R^2$, which vanishes for both $c=0$ and $c=-1$. The product rule then gives

$$
\begin{aligned}
R^2\nabla_i^2f&=2(1-c^2)-4c\left(\frac13+c\right),\\
R^2\nabla_i\cdot\nabla_kf&=2\left(\frac13+c\right)(1+c^2)
\quad\text{for }c=0,-1 .
\end{aligned}
$$

These are $2$ and $2/3$ for a right angle, and $-8/3$ and $-8/3$ for an opposite pair. Moving the centre changes both bonds with the opposite sign, so $\nabla_0=-(\nabla_i+\nabla_k)$. The Laplacian over all three atoms is therefore

$$
\nabla_i^2f+\nabla_k^2f+\nabla_0^2f
=2(\nabla_i^2f+\nabla_k^2f)+2\nabla_i\cdot\nabla_kf .
$$

Times $R^2$, this is $8+4/3=28/3$ for a right angle and $-32/3-16/3=-16$ for the opposite pair. Hence

$$
R^2\nabla^2q=-\frac38\left(5\cdot\frac{28}{3}-16\right)=-\frac{23}{2},
\qquad
\langle\delta q\rangle=-\frac{23}{4}\left(\frac{\sigma}{R}\right)^2 .
$$

For $\sigma$, use a harmonic oscillator of mass $m$ and angular frequency $\omega$. Half its mean energy is potential, so $m\omega^2\sigma^2=\hbar\omega(\bar n+1/2)$. With the thermal occupation $\bar n=1/(e^{\hbar\omega/k_BT}-1)$,

$$
\sigma^2=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.
$$

With rough values of 100 u for the mean atomic mass and 10 meV for $\hbar\omega$, $\sigma=0.0105$ nm at 300 K. The spread is $\sqrt{3/2}\,(0.0105/0.30)=0.043$, and the mean shift is $-0.007$. At 400 K, with the other parameters fixed, $\sigma=0.0121$ nm, the spread is $0.049$ and the mean shift is $-0.009$. These figures are only as good as the rough inputs. At 300 K the spread is nearly proportional to $1/\omega$: it is $0.053$ for 8 meV and $0.033$ for 13 meV. Giving the centre the mass of Ge and the neighbours that of Te, at the same 10 meV, raises it to $0.047$, because the centre supplies most of the variance.

As a test of the leading-order formulas, 200,000 random sets of displacements at 300 K gave a spread of $0.043$ and a mean shift of $-0.0069\pm0.0001$, where the uncertainty is the standard error. Both agree with the formulas at the precision needed here.

**Using the value for your alloy**

The parameters describe the regime of germanium-telluride-type alloys, whose distorted rock-salt-like environments have shorter and longer bonds. They are not a fit to a particular glass. The assumption of a centred atom matters here: for these numbers, off-centring raises $q$ by $0.070$, more than the thermal spread of the centred atom at 300 K. About the off-centred position, with fixed labels, the spread is slightly smaller, about $0.039$, and the mean shift is about $-0.008$. In a real alloy the cage also relaxes, neighbouring atoms move together and the vibrations are anharmonic. The model does not size these effects.

Neighbour selection needs care too. In this example the three long bonds are equally long, so any small vibration can change which of them is the fourth neighbour. Short and long bonds can change order as well. They differ by $0.032$ nm, while at 300 K independent vibrations give the difference between two bond lengths a standard deviation of about $2\sigma=0.021$ nm for bonds at right angles and $\sqrt6\,\sigma=0.026$ nm for opposite bonds. Within this model of independent vibrations, a given short and long bond therefore change order in about 6% of snapshots if they are at right angles and about 11% if they are opposite. Not every such exchange alters the set of four neighbours, and correlated motion of bonded atoms in a real alloy will change these rates.

The fixed-label estimate excludes these changes of neighbour. If you choose the four nearest atoms afresh in each snapshot, the choice itself depends on the displacements. The spread and mean shift can then differ from the values above, and even the sign of the mean shift can change.

I would use $5/8$ as a geometric reference, not as a sharp threshold. Choose four neighbours by a stated rule, then look at $q$ together with the bond angles: one angle near $180^\circ$ and five near $90^\circ$ support the assignment you have in mind. If your code instead sums over every atom within a cutoff, the number of terms varies and $5/8$ applies only to this four-neighbour case. The numerical output below lists the main values used here.

## Computed results

```
Choices with one opposite pair: 12 (count)
Choices with two opposite pairs: 3 (count)
Pair sum, one opposite pair: 1 (dimensionless)
q, one opposite pair: 5/8 = 0.625 (dimensionless)
Pair sum, two opposite pairs: 4/3 (dimensionless)
q, two opposite pairs: 1/2 (dimensionless)
q, regular tetrahedron: 1.000000 (dimensionless)
Mean q, random directions: -0.0006 (dimensionless)
Standard error of that mean: 0.0010 (dimensionless)
|S|^2, one opposite pair: 2.0 (dimensionless)
Tr Q^2, one opposite pair: 6.0 (dimensionless)
q from moments: 0.625000 (dimensionless)
Flattened tetrahedron with q=5/8, cos^2(theta): 0.04466 (dimensionless)
Its two wide angles: 155.60 degrees
Its four other angles: 92.56 degrees
R^2 times squared gradient of q: 1.5000 (dimensionless)
R^2 times Laplacian of q: -11.5000 (dimensionless)
Cage half-width R: 0.300 nm
Off-centring per component d: 0.016 nm
Short bond: 0.2849 nm
Long bond: 0.3168 nm
Angle between short bonds: 96.25 degrees
q after off-centring: 0.6946 (dimensionless)
Linear estimate of that q: 0.7050 (dimensionless)
Change of q by off-centring: +0.0696 (dimensionless)
Mean atomic mass: 100 u
Vibrational quantum: 10.0 meV
sigma at 300 K: 0.01046 nm
Thermal spread of q at 300 K: 0.0427 (dimensionless)
Thermal mean shift at 300 K: -0.0070 (dimensionless)
sigma at 400 K: 0.01205 nm
Thermal spread of q at 400 K: 0.0492 (dimensionless)
Thermal mean shift at 400 K: -0.0093 (dimensionless)
Monte Carlo spread at 300 K: 0.0428 (dimensionless)
Monte Carlo mean shift at 300 K: -0.0069 (dimensionless)
Standard error of Monte Carlo mean: 0.0001 (dimensionless)
```
